# The Cole-Cole function as a depressed circular arc: a numerical check

```python
# Result under test: the Cole-Cole permittivity
#     eps = e_inf + (e_s - e_inf) / (1 + (i omega tau)**(1 - alpha))
# with eps = eps' - i eps'', 0 <= alpha < 1, traces in the (eps', eps'') plane
# an arc of the circle with
#     centre ((e_s + e_inf)/2, -(D/2) tan(alpha pi/2)),  D = e_s - e_inf,
#     radius (D/2)/cos(alpha pi/2),
# so the radius drawn to a real-axis intercept makes the angle alpha pi/2
# with the axis. omega: angular frequency, tau: relaxation time,
# e_s, e_inf: low- and high-frequency relative permittivities.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar


def cole_cole(omega, tau, alpha, e_inf, e_s):
    return e_inf + (e_s - e_inf) / (1 + (1j * omega * tau) ** (1 - alpha))


def fit_circle(eps):
    """Algebraic least-squares circle for the points (eps', eps'').

    It does not minimise the distances of the points from the circle, so for
    points off a circle the two kinds of fit can give different angles.
    """
    x, y = eps.real, -eps.imag
    x0, y0 = x.mean(), y.mean()
    u, v = x - x0, y - y0
    matrix = np.column_stack([u, v, np.ones_like(u)])
    p = np.linalg.lstsq(matrix, u**2 + v**2, rcond=None)[0]
    a, b = p[0] / 2, p[1] / 2
    return a + x0, b + y0, np.sqrt(p[2] + a**2 + b**2)


def off_circle(eps, circle):
    xc, yc, radius = circle
    return np.abs(np.hypot(eps.real - xc, -eps.imag - yc) - radius)


def depression_deg(circle):
    return np.degrees(np.arcsin(-circle[1] / circle[2]))


def derived_circle(alpha, e_inf, e_s):
    half = (e_s - e_inf) / 2
    return ((e_s + e_inf) / 2, -half * np.tan(alpha * np.pi / 2),
            half / np.cos(alpha * np.pi / 2))


# Symbolic elimination of frequency, for unit relaxation strength
t, c, s = sp.symbols("t c s", positive=True)
w = 1 / (1 + t * (c + sp.I * s))
w_conj = 1 / (1 + t * (c - sp.I * s))
x_sym, y_sym = (w + w_conj) / 2, sp.I * (w - w_conj) / 2
assert sp.simplify(x_sym**2 + y_sym**2 - x_sym + y_sym * c / s) == 0

e_inf, e_s = 2.6, 4.1
strength = e_s - e_inf

for alpha in (0.0, 0.3, 0.6, 0.85):
    beta = 1 - alpha
    wt = 10 ** (np.linspace(-3, 3, 121) / beta)
    eps = cole_cole(wt, 1.0, alpha, e_inf, e_s)
    circle = fit_circle(eps)
    formula = derived_circle(alpha, e_inf, e_s)
    assert np.allclose(circle, formula, atol=1e-7)
    assert off_circle(eps, circle).max() < 1e-8

    # depression angle seen from the intercept, using the fitted centre
    angle = np.arctan2(-circle[1], circle[0] - e_inf)
    assert abs(angle - alpha * np.pi / 2) < 1e-7

    # the arc is run through once, and spans (1 - alpha) pi at the centre
    phi = np.arctan2(-eps.imag - circle[1], eps.real - circle[0])
    assert np.all(np.diff(phi) > 0) and np.all(-eps.imag > 0)
    ends = cole_cole(10 ** (np.array([-9, 9]) / beta), 1.0, alpha, e_inf, e_s)
    phi_end = np.arctan2(-ends.imag - circle[1], ends.real - circle[0])
    assert abs(phi_end[1] - phi_end[0] - beta * np.pi) < 1e-6

    # every chosen point of the upper arc belongs to some frequency
    chosen = np.linspace(alpha * np.pi / 2, np.pi * (1 - alpha / 2), 22)[1:-1]
    px = formula[0] + formula[2] * np.cos(chosen)
    py = formula[1] + formula[2] * np.sin(chosen)
    point = px - 1j * py
    wt_found = np.abs((e_s - point) / (point - e_inf)) ** (1 / beta)
    assert np.allclose(cole_cole(wt_found, 1.0, alpha, e_inf, e_s), point,
                       atol=1e-9)

    # angle under which the chord is seen from the arc (law of cosines)
    d1, d2 = np.abs(eps - e_inf), np.abs(eps - e_s)
    seen = np.arccos((d1**2 + d2**2 - strength**2) / (2 * d1 * d2))
    assert np.allclose(seen, (1 + alpha) * np.pi / 2, atol=1e-6)

    # angles at which the arc meets the real axis
    high = cole_cole(10 ** (6 / beta), 1.0, alpha, 0.0, strength)
    low = cole_cole(10 ** (-6 / beta), 1.0, alpha, 0.0, strength)
    assert abs(np.arctan2(-high.imag, high.real) - beta * np.pi / 2) < 1e-5
    assert abs(np.arctan2(-low.imag, strength - low.real)
               - beta * np.pi / 2) < 1e-5

    # position and height of the loss maximum by numerical search
    top = minimize_scalar(
        lambda q: cole_cole(np.exp(q), 1.0, alpha, e_inf, e_s).imag,
        bounds=(-4, 5), method="bounded", options={"xatol": 1e-9})
    assert abs(top.x) < 1e-5
    assert abs(-top.fun - strength / 2 * np.tan(beta * np.pi / 4)) < 1e-10

    # the distance ratio grows as a power of frequency
    slope = np.gradient(np.log(d2 / d1), np.log(wt))
    assert np.allclose(slope, beta, atol=1e-7)

    # another frequency law on the same ray: same circle, different slope
    # (a geometric example only, not a causal dielectric response)
    modulus = wt**beta + wt ** (2 * beta)
    other = e_inf + strength / (1 + modulus * np.exp(1j * beta * np.pi / 2))
    assert np.allclose(fit_circle(other), formula, atol=1e-6)
    ratio = np.abs((e_s - other) / (other - e_inf))
    assert np.ptp(np.gradient(np.log(ratio), np.log(wt))) > 0.5 * beta

# A skewed relaxation function is not circular
wt = np.logspace(-4, 6, 201)
skewed = e_inf + strength / (1 + 1j * wt) ** 0.5
assert off_circle(skewed, fit_circle(skewed)).max() > 0.01

# Worked example: rough values for the secondary relaxation of glassy PMMA
alpha, f_peak, temperature = 0.6, 10.0, 300.0
tau = 1 / (2 * np.pi * f_peak)
circle = derived_circle(alpha, e_inf, e_s)
print("Inputs (rough, glassy PMMA, secondary relaxation)")
print(f"eps_inf = {e_inf:.2f}, eps_s = {e_s:.2f}, alpha = {alpha:.2f}")
print(f"temperature = {temperature:.0f} K, peak frequency = {f_peak:.1f} Hz")
print(f"relaxation time = {tau * 1e3:.2f} ms")
print("Derived circle (relative permittivity, no unit)")
print(f"centre eps' = {circle[0]:.4f}, centre eps'' = {circle[1]:.4f}")
print(f"radius = {circle[2]:.4f}")
print(f"depression angle = {alpha * 90:.2f} deg")
print(f"arc angle at centre = {(1 - alpha) * 180:.2f} deg")
print(f"angle of arc with axis = {(1 - alpha) * 90:.2f} deg")
print(f"chord seen from arc under {(1 + alpha) * 90:.2f} deg")
peak = -cole_cole(1 / tau, tau, alpha, e_inf, e_s).imag
print(f"peak eps'' = {peak:.4f}; Debye peak would be {strength / 2:.4f}")

print("f (Hz) | eps' | eps'' | distance to centre | distance ratio")
for f in 10.0 ** np.arange(-1, 7):
    e = cole_cole(2 * np.pi * f, tau, alpha, e_inf, e_s)
    dist = np.hypot(e.real - circle[0], -e.imag - circle[1])
    ratio = abs(e_s - e) / abs(e - e_inf)
    print(f"{f:9.1f} | {e.real:.4f} | {-e.imag:.4f} | {dist:.4f} | {ratio:.4f}")

freq = np.logspace(-1, 6, 71)
omega = 2 * np.pi * freq
clean = cole_cole(omega, tau, alpha, e_inf, e_s)
fit = fit_circle(clean)
assert np.allclose(fit, circle, atol=1e-7)
print("Circle fitted to 71 points, 0.1 Hz to 1 MHz")
print(f"centre = ({fit[0]:.4f}, {fit[1]:.4f}), radius = {fit[2]:.4f}")
print(f"fitted depression angle = {depression_deg(fit):.2f} deg")

print("Neglected effects (rough assumed inputs)")
sigma = 1e-14  # S/m


def conduction_loss(f):
    return sigma / (2 * np.pi * f * const.epsilon_0)


def relaxation_loss(f):
    return -cole_cole(2 * np.pi * f, tau, alpha, e_inf, e_s).imag


f_cross = 10 ** brentq(
    lambda q: np.log(conduction_loss(10**q) / relaxation_loss(10**q)), -5, 0)
print(f"dc conductivity = {sigma / 100:.1e} S/cm")
for f in (1e-3, 1e-1):
    print(f"at {f * 1e3:.0f} mHz: conduction eps'' = {conduction_loss(f):.4f}, "
          f"relaxation eps'' = {relaxation_loss(f):.4f}")
print(f"the two losses are equal at {f_cross * 1e3:.2f} mHz")
shifts = []
for f_low in (1e-1, 1e-3):
    f = np.logspace(np.log10(f_low), 6, 91)
    e = cole_cole(2 * np.pi * f, tau, alpha, e_inf, e_s)
    found = depression_deg(fit_circle(e - 1j * conduction_loss(f)))
    shifts.append(abs(found - alpha * 90))
    print(f"fitted angle with conduction, sweep from {f_low * 1e3:.0f} mHz"
          f" = {found:.2f} deg")
assert shifts[0] < shifts[1]

skew = 0.9
hn = e_inf + strength / (1 + (1j * omega * tau) ** (1 - alpha)) ** skew
hn_fit = fit_circle(hn)
print(f"Havriliak-Negami outer exponent {skew:.1f}: fitted angle = "
      f"{depression_deg(hn_fit):.2f} deg")
print(f"its largest distance off the fitted circle = "
      f"{off_circle(hn, hn_fit).max():.2e}")

area, thickness, lead = 3e-4, 50e-6, 1.0  # m2, m, ohm
c_empty = const.epsilon_0 * area / thickness
e_top = clean[-1]
seen_top = e_top / (1 + 1j * omega[-1] * lead * c_empty * e_top)
print(f"sample: {area * 1e4:.1f} cm2, {thickness * 1e6:.0f} um, "
      f"leads {lead:.1f} ohm, empty capacitance {c_empty * 1e12:.1f} pF")
print(f"at 1 MHz: model eps'' = {-e_top.imag:.5f}, "
      f"with leads = {-seen_top.imag:.5f}")

slow_strength, slow_tau, slow_alpha = 0.5, 1e6, 0.5
slow = -cole_cole(omega[0], slow_tau, slow_alpha, 0.0, slow_strength).imag
print(f"slow process: strength {slow_strength:.1f}, time {slow_tau:.0e} s, "
      f"alpha {slow_alpha:.1f}")
print(f"its eps'' at 0.1 Hz = {slow:.5f}")

barrier, warmer = 0.8, temperature + 10  # eV, K
k_ev = const.k / const.e
speedup = np.exp(barrier / k_ev * (1 / temperature - 1 / warmer))
slid = cole_cole(omega, tau / speedup, alpha, e_inf, e_s)
assert off_circle(slid, fit).max() < 1e-7
s_new = e_inf + strength * temperature / warmer
shrunk = cole_cole(omega, tau / speedup, alpha, e_inf, s_new)
alpha_new = 1 - (1 - alpha) * warmer / temperature
print(f"10 K warmer, barrier {barrier:.1f} eV: tau falls by factor {speedup:.2f}")
print(f"strength as 1/T: largest distance off old circle within the sweep = "
      f"{off_circle(shrunk, fit).max():.4f}")
print(f"1-alpha as T: alpha = {alpha_new:.4f}, angle = {alpha_new * 90:.2f} deg")

voltage, dipole_debye, breakdown = 1.0, 1.6, 0.2  # V, D, MV/cm
field = voltage / thickness
dipole = dipole_debye * 1e-21 / const.c
print(f"field at {voltage:.1f} V = {field * 1e-8:.1e} MV/cm; "
      f"over breakdown {breakdown:.1f} MV/cm = {field * 1e-8 / breakdown:.1e}")
print(f"dipole {dipole_debye:.1f} D: dipole energy / kT = "
      f"{dipole * field / (const.k * temperature):.1e}")

print("all tests passed")
```

Running it gives:

```
Inputs (rough, glassy PMMA, secondary relaxation)
eps_inf = 2.60, eps_s = 4.10, alpha = 0.60
temperature = 300 K, peak frequency = 10.0 Hz
relaxation time = 15.92 ms
Derived circle (relative permittivity, no unit)
centre eps' = 3.3500, centre eps'' = -1.0323
radius = 1.2760
depression angle = 54.00 deg
arc angle at centre = 72.00 deg
angle of arc with axis = 36.00 deg
chord seen from arc under 144.00 deg
peak eps'' = 0.2437; Debye peak would be 0.7500
f (Hz) | eps' | eps'' | distance to centre | distance ratio
      0.1 | 3.9205 | 0.1090 | 1.2760 | 0.1585
      1.0 | 3.7001 | 0.1947 | 1.2760 | 0.3981
     10.0 | 3.3500 | 0.2437 | 1.2760 | 1.0000
    100.0 | 2.9999 | 0.1947 | 1.2760 | 2.5119
   1000.0 | 2.7795 | 0.1090 | 1.2760 | 6.3096
  10000.0 | 2.6746 | 0.0503 | 1.2760 | 15.8489
 100000.0 | 2.6302 | 0.0213 | 1.2760 | 39.8107
1000000.0 | 2.6121 | 0.0087 | 1.2760 | 100.0000
Circle fitted to 71 points, 0.1 Hz to 1 MHz
centre = (3.3500, -1.0323), radius = 1.2760
fitted depression angle = 54.00 deg
Neglected effects (rough assumed inputs)
dc conductivity = 1.0e-16 S/cm
at 1 mHz: conduction eps'' = 0.1798, relaxation eps'' = 0.0213
at 100 mHz: conduction eps'' = 0.0018, relaxation eps'' = 0.1090
the two losses are equal at 4.71 mHz
fitted angle with conduction, sweep from 100 mHz = 54.05 deg
fitted angle with conduction, sweep from 1 mHz = 54.41 deg
Havriliak-Negami outer exponent 0.9: fitted angle = 55.56 deg
its largest distance off the fitted circle = 2.52e-03
sample: 3.0 cm2, 50 um, leads 1.0 ohm, empty capacitance 53.1 pF
at 1 MHz: model eps'' = 0.00868, with leads = 0.01095
slow process: strength 0.5, time 1e+06 s, alpha 0.5
its eps'' at 0.1 Hz = 0.00045
10 K warmer, barrier 0.8 eV: tau falls by factor 2.71
strength as 1/T: largest distance off old circle within the sweep = 0.0235
1-alpha as T: alpha = 0.5867, angle = 52.80 deg
field at 1.0 V = 2.0e-04 MV/cm; over breakdown 0.2 MV/cm = 1.0e-03
dipole 1.6 D: dipole energy / kT = 2.6e-05
all tests passed
```
